**Misfit relief by loops and straight edges in a core–shell wire**

An interface dislocation array with Burgers vector $\mathbf b$, line direction $\mathbf t$ and spacing $s$ acts on average as a core misfit $\mathbf P=\mathbf b\otimes(\mathbf t\times\mathbf n)/s$, where $\mathbf n$ is the outward interface normal. Loops with axial $\mathbf b$ therefore change the axial misfit $e_z$, and straight edges with tangential $\mathbf b$ change the circumferential misfit $e_t$. The program sums the Peach–Koehler stress of discrete loops and lines and asserts agreement with the averaged theory at one point inside and one outside the core, within $10^{-3}$ of the stress scale. It also asserts that three arrays with other Burgers directions produce no normal stress at the inner point, within the same tolerance. A radial finite-element minimization tests the closed stresses, the elastic energy and the work released by a loop or a line. For a core radius of 100 Å and a misfit of 0.04, the output gives a loop spacing of 100 Å and 6.28 straight lines for full relief. It also shows the Poisson coupling: loops alone leave one fifth of the axial core stress. The final block of output estimates the size of effects that the model neglects, such as elastic anisotropy and modulus contrast.

## Program and output

```python
"""
Result under test: in a core-shell wire, interface dislocations with line
direction t, Burgers vector b and spacing s act on average as a core misfit
P = b (x) (t x n) / s, n being the outward interface normal. Loops around the
core (t = phi, b = z) therefore change only the axial misfit; straight edges
(t = z, b = -phi) change only the circumferential misfit.
Symbols: a core radius, R outer radius, e_t and e_z misfit of the core in the
cross-section and along the axis, mu shear modulus, nu Poisson ratio,
E Young modulus, E' = E/(1-nu^2), f = (a/R)^2.
Lengths in angstrom, energies in eV, stresses in eV/angstrom^3.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.special import ellipk, ellipe

mu, nu = 0.40, 0.25
young = 2 * mu * (1 + nu)
plate = young / (1 - nu**2)
a, R, e0, b = 100.0, 200.0, 0.04, 4.0
gpa = constants.e * 1e30 / 1e9          # GPa per eV/angstrom^3

LEVI = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    LEVI[i, j, k], LEVI[i, k, j] = 1.0, -1.0
I3 = np.eye(3)


def line_stress(x, points, dl, burgers):
    """Peach-Koehler line integral for the stress in an infinite body."""
    rho = points - np.asarray(x, float)
    dist = np.linalg.norm(rho, axis=1)
    lap = -2 * rho / dist[:, None]**3
    third = -(np.einsum('ij,nk->nijk', I3, rho)
              + np.einsum('ik,nj->nijk', I3, rho)
              + np.einsum('jk,ni->nijk', I3, rho)) / dist[:, None, None, None]**3
    pair = rho[:, :, None] * rho[:, None, :]
    third += 3 * pair[:, :, :, None] * rho[:, None, None, :] \
        / dist[:, None, None, None]**5
    c = np.einsum('imk,nm->nik', LEVI, burgers)
    first = np.einsum('na,nb->ab', np.einsum('ni,nia->na', lap, c), dl)
    w = np.einsum('nik,nk->ni', c, dl)
    last = np.einsum('ni,niab->ab', w, third) - I3 * np.sum(w * lap)
    return (-mu / (8 * np.pi) * (first + first.T)
            - mu / (4 * np.pi * (1 - nu)) * last)


def loop_stack(spacing, half_count, n_angle, burgers):
    """Coaxial loops of unit radius, line direction +phi."""
    th = 2 * np.pi * np.arange(n_angle) / n_angle
    z = spacing * np.arange(-half_count, half_count + 1)
    T, Z = [q.ravel() for q in np.meshgrid(th, z)]
    pts = np.column_stack([np.cos(T), np.sin(T), Z])
    dl = np.column_stack([-np.sin(T), np.cos(T), 0 * T]) * 2 * np.pi / n_angle
    return pts, dl, np.tile(np.asarray(burgers, float), (len(T), 1))


def line_ring(count, burgers_of_angle):
    """Straight lines on a unit cylinder, line direction +z."""
    th = 2 * np.pi * (np.arange(count) + 0.5) / count
    s = np.linspace(-8, 8, 161)
    T, S = [q.ravel() for q in np.meshgrid(th, s)]
    pts = np.column_stack([np.cos(T), np.sin(T), np.sinh(S)])
    dl = np.column_stack([0 * T, 0 * T, np.cosh(S) * (s[1] - s[0])])
    return pts, dl, np.array([burgers_of_angle(t) for t in T])


def closed_stress(r, rc, ro, et, ez):
    """Derived stresses (rr, phi phi, zz) of the core-shell cylinder."""
    f = (rc / ro)**2
    q, p = plate * (et + nu * ez), plate * (ez + nu * et)
    if r < rc:
        return np.array([-(1 - f) * q / 2, -(1 - f) * q / 2, -(1 - f) * p])
    return np.array([q * (f - (rc / r)**2) / 2, q * (f + (rc / r)**2) / 2, f * p])


def closed_energy(et, ez):
    f = (a / R)**2
    return 0.5 * np.pi * a**2 * (1 - f) * plate * (et**2 + ez**2 + 2 * nu * et * ez)


def radial_fe(et, ez, core_factor=1.0, n=400):
    """Energy minimum with radial finite elements and a free axial strain."""
    h = R / n
    rm = (np.arange(n) + 0.5) * h
    K, F = np.zeros((n + 2, n + 2)), np.zeros(n + 2)
    store = []
    base = young / ((1 + nu) * (1 - 2 * nu)) * (nu * np.ones((3, 3))
                                                + (1 - 2 * nu) * I3)
    for m, r in enumerate(rm):
        C = base * (core_factor if r < a else 1.0)
        eig = np.array([et, et, ez]) if r < a else np.zeros(3)
        B = np.array([[-1 / h, 1 / h, 0], [0.5 / r, 0.5 / r, 0], [0, 0, 1.0]])
        ix, w = [m, m + 1, n + 1], 2 * np.pi * r * h
        K[np.ix_(ix, ix)] += w * B.T @ C @ B
        F[ix] += w * B.T @ C @ eig
        store.append((C, eig, B, ix, w))
    u = np.zeros(n + 2)
    u[1:] = np.linalg.solve(K[1:, 1:], F[1:])
    stress, energy = [], 0.0
    for C, eig, B, ix, w in store:
        el = B @ u[ix] - eig
        stress.append(C @ el)
        energy += 0.5 * w * el @ C @ el
    return rm, np.array(stress), energy


# Discrete dislocations against the averaged misfit, inside and outside.
# At azimuth zero the local frame is x = r, y = phi, z = z.
normal, phi_hat, z_hat = I3
gap, count = 0.25, 48
unit_b = 0.01
inside, outside = [0.4, 0, 0.07], [1.5, 0, 0.07]
P_loop = np.outer(unit_b * z_hat, np.cross(phi_hat, normal)) / gap
P_line = np.outer(-unit_b * phi_hat, np.cross(z_hat, normal)) * count / (2 * np.pi)
loops = loop_stack(gap, 240, 96, unit_b * z_hat)
lines = line_ring(count, lambda t: unit_b * np.array([np.sin(t), -np.cos(t), 0]))
deviation = {}
for name, sources, P in [("loops", loops, P_loop), ("lines", lines, P_line)]:
    scale = plate * np.abs(P).max()
    worst = 0.0
    for x in (inside, outside):
        got = np.diag(line_stress(x, *sources))
        want = closed_stress(x[0], 1.0, np.inf, P[1, 1], P[2, 2])
        worst = max(worst, np.abs(got - want).max() / scale)
    deviation[name] = worst
    assert worst < 1e-3      # finite length of the stack leaves about 3e-4
centre_loops = np.diag(line_stress([0, 0, 0], *loops)) / (plate * unit_b / gap)
centre_lines = np.diag(line_stress([0, 0, 0], *lines)) \
    / (plate * unit_b * count / (2 * np.pi))

# Burgers vectors of the wrong direction give no normal stress in the core.
wrong = {
    "loop, b in plane": (loop_stack(gap, 240, 96, unit_b * normal), gap),
    "line, b axial": (line_ring(count, lambda t: unit_b * z_hat),
                      2 * np.pi / count),
    "line, b radial": (line_ring(count, lambda t: unit_b * np.array(
        [np.cos(t), np.sin(t), 0])), 2 * np.pi / count)}
wrong_size = {}
for name, (sources, s) in wrong.items():
    wrong_size[name] = np.abs(np.diag(line_stress(inside, *sources))).max() \
        / (plate * unit_b / s)
    assert wrong_size[name] < 1e-3

# Burgers vectors limited to four perpendicular crystal directions.
def nearest_crystal(t):
    want = np.array([np.sin(t), -np.cos(t), 0])
    out = np.zeros(3)
    m = np.argmax(np.abs(want))
    out[m] = np.sign(want[m])
    return unit_b * out
crystal = line_stress([0, 0, 0], *line_ring(count, nearest_crystal))
ideal = line_stress([0, 0, 0], *lines)
efficiency = (crystal[0, 0] + crystal[1, 1]) / (ideal[0, 0] + ideal[1, 1])
assert abs(efficiency - 2 * np.sqrt(2) / np.pi) < 2e-3   # 48 sampled angles

# Finite cylinder: closed stresses and energy against finite elements.
states = {"coherent": (e0, e0), "loops only": (e0, 0.0),
          "lines only": (0.0, e0), "both": (0.0, 0.0)}
for et, ez in list(states.values()) + [(e0, -nu * e0)]:
    rm, sig, W = radial_fe(et, ez)
    want = np.array([closed_stress(r, a, R, et, ez) for r in rm])
    assert np.abs(sig - want).max() < 1e-3 * plate * e0   # element size error
    assert abs(W - closed_energy(et, ez)) < 1e-4 * closed_energy(e0, e0)
rm, sig, W = radial_fe(e0, -nu * e0)
assert np.abs(sig[:, 2]).max() < 1e-3 * plate * e0

# Driving work on the cut surface against the slope of the numerical energy.
d = 1e-3
slope_z = (radial_fe(e0, e0 + d)[2] - radial_fe(e0, e0 - d)[2]) / (2 * d)
slope_t = (radial_fe(e0 + d, e0)[2] - radial_fe(e0 - d, e0)[2]) / (2 * d)
work_loop = b * np.pi * a**2 * abs(closed_stress(0, a, R, e0, e0)[2])
work_line = b * quad(lambda r: closed_stress(r, a, R, e0, e0)[1], a, R)[0]
assert abs(work_loop / (b * slope_z) - 1) < 1e-3
assert abs(work_line / (b * slope_t / (2 * np.pi * a)) - 1) < 1e-3
short = 0.5 * a * b * plate * (1 - (a / R)**2) * (e0 + nu * e0)
assert abs(work_line / short - 1) < 1e-8

# Self-energy: half the work of the own stress on the cut, core cutoff b.
gx, gw = np.polynomial.legendre.leggauss(40)
p1, dl1, b1 = loop_stack(1.0, 0, 900, b * z_hat)
rad = 0.5 * (a - b) * (gx + 1)
szz = np.array([line_stress([r, 0, 0], a * p1, a * dl1, b1)[2, 2] for r in rad])
self_loop = 0.5 * b * np.sum(0.5 * (a - b) * gw * szz * 2 * np.pi * rad)
m = 4 * a * (a - b) / (2 * a - b)**2
k = np.sqrt(m)
neumann = 4 * np.pi * np.sqrt(a * (a - b)) * ((2 / k - k) * ellipk(m)
                                              - 2 / k * ellipe(m))
assert abs(self_loop / (mu * b**2 / (8 * np.pi * (1 - nu)) * neumann) - 1) < 1e-5
s = np.linspace(-8, 8, 321)
xs = 0.5 * (R - a - b) * (gx + 1) + b
hoop = []
for x in xs:
    pts = np.column_stack([0 * s, 0 * s, x * np.sinh(s)])
    dl = np.column_stack([0 * s, 0 * s, x * np.cosh(s) * (s[1] - s[0])])
    hoop.append(line_stress([x, 0, 0], pts, dl,
                            np.tile(-b * phi_hat, (len(s), 1)))[1, 1])
self_line = 0.5 * b * abs(np.sum(0.5 * (R - a - b) * gw * np.array(hoop)))
log_line = mu * b**2 / (4 * np.pi * (1 - nu)) * np.log((R - a) / b)
assert abs(self_line / log_line - 1) < 1e-4

# Spacings, and the finite-strain spacing found by matching lattice planes.
L = b / e0
N = 2 * np.pi * a * e0 / b
n_core = next(q for q in range(1, 1000)
              if abs(q * (1 + e0) - round(q * (1 + e0))) < 1e-9)
L_match = n_core * b * (1 + e0)
assert abs(L_match - b * (1 + e0) / e0) < 1e-6
N_whole = int(round(N))
left_t = e0 - N_whole * b / (2 * np.pi * a)

# Sizes of neglected effects.
soft = radial_fe(e0, e0, core_factor=0.8)
equal = radial_fe(e0, e0)
soft_stress = soft[1][10, 2] / equal[1][10, 2] - 1
soft_energy = soft[2] / equal[2] - 1
c11, c12, c44 = 1.0, 0.4, 0.5
cubic = np.diag([c11 - c12] * 3 + [c44] * 3)
cubic[:3, :3] += c12
compliance = np.linalg.inv(cubic)
def directional(v):
    x, y, z = np.array(v) / np.linalg.norm(v)
    q = np.array([x * x, y * y, z * z, y * z, x * z, x * y])
    return 1 / (q @ compliance @ q)
d_alpha, d_temp = 3e-6, 500.0

print(f"Core radius a = {a:.0f} A, outer radius R = {R:.0f} A, f = {(a/R)**2:.2f}")
print(f"Misfit e0 = {e0:.3f}, Burgers length b = {b:.1f} A")
print(f"mu = {mu:.2f}, E = {young:.3f}, E' = {plate:.4f} eV/A^3, nu = {nu:.2f}")
print("P for loops (b=+z), rows b, columns t x n, in (r,phi,z), units b/s:")
print("  ", (P_loop / (unit_b / gap) + 0.0).astype(int).tolist())
print("P for straight lines (b=-phi), same form:")
print("  ", (P_line / (unit_b * count / (2*np.pi)) + 0.0).round().astype(int).tolist())
print("Discrete arrays, infinite body: centre stress (xx,yy,zz)/(E' b/s)")
print("  loops:", np.round(centre_loops, 4), " lines:", np.round(centre_lines, 4))
for name, v in deviation.items():
    print(f"  largest deviation from averaged theory, {name}: {v:.1e}")
for name, v in wrong_size.items():
    print(f"  normal core stress/(E' b/s), {name}: {v:.1e}")
print("State: e_t, e_z, core s_zz, shell hoop at a (eV/A^3), W (eV/A)")
for name, (et, ez) in states.items():
    core, shell = closed_stress(0, a, R, et, ez), closed_stress(a, a, R, et, ez)
    print(f"  {name:10s}: {et:.3f} {ez:.3f} {core[2]+0.0:8.5f} {shell[1]:8.5f}"
          f" {closed_energy(et, ez):8.3f}")
coh = closed_stress(0, a, R, e0, e0)[2]
coh_hoop = closed_stress(a, a, R, e0, e0)[1]
print(f"Coherent core s_zz = {coh*gpa:.2f} GPa, shell hoop = {coh_hoop*gpa:.2f} GPa")
print(f"Loop spacing for full axial relief = {L:.1f} A = {L/10:.1f} nm")
print(f"Number of straight lines for full hoop relief = {N:.3f}")
print(f"Loop spacing for zero axial stress, no lines = {b/((1+nu)*e0):.1f} A")
print(f"First loop: work gained = {work_loop:.0f} eV, self-energy = {self_loop:.0f} eV")
print(f"First line: work gained = {work_line:.3f} eV/A, "
      f"self-energy = {self_line:.3f} eV/A")
print("Neglected effects:")
print(f"  whole number of lines {N_whole}: hoop misfit left = {left_t:.5f}")
print(f"  finite strain: plane-matching loop spacing = {L_match:.1f} A")
print(f"  core 20% softer: core s_zz {100*soft_stress:.1f} %, "
      f"W {100*soft_energy:.1f} %")
print(f"  cubic constants C11, C12, C44 = {c11}, {c12}, {c44} eV/A^3 (rough)")
print(f"  Young modulus along 100, 110, 111 = {directional([1,0,0]):.3f}, "
      f"{directional([1,1,0]):.3f}, {directional([1,1,1]):.3f} eV/A^3")
print(f"  thermal misfit: {d_alpha:.0e} /K times {d_temp:.0f} K = "
      f"{d_alpha*d_temp:.4f}, {100*d_alpha*d_temp/e0:.1f} % of e0")
print(f"  four crystal Burgers directions: hoop efficiency = {efficiency:.3f}")
print(f"  evenly spaced lines for zero mean in-plane core stress = {N/efficiency:.2f}")
print("checks complete")
```

Running it gives:

```
Core radius a = 100 A, outer radius R = 200 A, f = 0.25
Misfit e0 = 0.040, Burgers length b = 4.0 A
mu = 0.40, E = 1.000, E' = 1.0667 eV/A^3, nu = 0.25
P for loops (b=+z), rows b, columns t x n, in (r,phi,z), units b/s:
   [[0, 0, 0], [0, 0, 0], [0, 0, -1]]
P for straight lines (b=-phi), same form:
   [[0, 0, 0], [0, -1, 0], [0, 0, 0]]
Discrete arrays, infinite body: centre stress (xx,yy,zz)/(E' b/s)
  loops: [0.1251 0.1251 0.9997]  lines: [0.5  0.5  0.25]
  largest deviation from averaged theory, loops: 2.8e-04
  largest deviation from averaged theory, lines: 2.5e-07
  normal core stress/(E' b/s), loop, b in plane: 3.2e-06
  normal core stress/(E' b/s), line, b axial: 0.0e+00
  normal core stress/(E' b/s), line, b radial: 1.2e-17
State: e_t, e_z, core s_zz, shell hoop at a (eV/A^3), W (eV/A)
  coherent  : 0.040 0.040 -0.04000  0.03333   50.265
  loops only: 0.040 0.000 -0.00800  0.02667   20.106
  lines only: 0.000 0.040 -0.03200  0.00667   20.106
  both      : 0.000 0.000  0.00000  0.00000    0.000
Coherent core s_zz = -6.41 GPa, shell hoop = 5.34 GPa
Loop spacing for full axial relief = 100.0 A = 10.0 nm
Number of straight lines for full hoop relief = 6.283
Loop spacing for zero axial stress, no lines = 80.0 A
First loop: work gained = 5027 eV, self-energy = 1371 eV
First line: work gained = 8.000 eV/A, self-energy = 2.186 eV/A
Neglected effects:
  whole number of lines 6: hoop misfit left = 0.00180
  finite strain: plane-matching loop spacing = 104.0 A
  core 20% softer: core s_zz -13.3 %, W -9.6 %
  cubic constants C11, C12, C44 = 1.0, 0.4, 0.5 eV/A^3 (rough)
  Young modulus along 100, 110, 111 = 0.771, 1.038, 1.174 eV/A^3
  thermal misfit: 3e-06 /K times 500 K = 0.0015, 3.8 % of e0
  four crystal Burgers directions: hoop efficiency = 0.901
  evenly spaced lines for zero mean in-plane core stress = 6.97
checks complete
```
